**Decision time of a cross-coupled sense latch**

The program tests t = (C/gm) ln(Df/D0), where C is the capacitance of each latch node, gm the total transconductance of one inverter at balance, and D0 and Df the initial and final voltage differences. It asserts that the linear node equations reach Df at this time while the common-mode error shrinks by D0/Df. It also asserts that a nonlinear transistor latch agrees within 3 % for both stored states, and that each tenfold loss of signal costs (C/gm) ln 10 within 0.5 %. Further assertions cover the time constant corrected for output conductance and coupling capacitance, the offset law, the wrong decision under a large offset, and the delay from gradual turn-on. For a hafnia cell and a 1.2 V latch with rough typical parameters, the formula gives 94.0 ps and the nonlinear latch 93.6 ps and 93.5 ps. Output conductance, coupling capacitance, velocity saturation, offset and operation at 358 K together raise the nonlinear time for a stored one to about 150 ps. To reach 90 % of the supply, outside the linear range, the ideal nonlinear latch needs 181 ps, while the linear formula gives 161 ps.

## Numerical check

```python
"""
Decision time of a cross-coupled sense latch.
Result under test: t = (C/gm) ln(Df/D0), where
  C  = capacitance of each latch node to fixed potentials,
  gm = total transconductance of one inverter at the balance voltage,
  D0, Df = initial and final voltage difference between the nodes.
The formula neglects output conductance and needs a constant gm.
It is compared with time integration of a nonlinear transistor latch.
Internal units: V, ps, fF, fC, mA, mS (so fF/mS = ps).
Device and material parameters are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq

VDD = 1.2
V_BALANCE = VDD / 2
C_NODE = 20.0          # fF
IDEAL = dict(beta=1.0, vt=0.4, n=1.3, T=300.0, lam=0.0, vc=np.inf)


def channel_current(vg, vd, p):
    """Smooth weak-to-strong inversion drain current, source at 0 V.
    lam: channel-length modulation, referred to the balance voltage.
    vc: critical voltage of velocity saturation."""
    ut = const.k * p["T"] / const.e
    pinch = (vg - p["vt"]) / p["n"]
    forward = np.logaddexp(0.0, pinch / (2 * ut))
    reverse = np.logaddexp(0.0, (pinch - vd) / (2 * ut))
    current = 2 * p["n"] * p["beta"] * ut**2 * (forward**2 - reverse**2)
    current *= 1 + p["lam"] * (vd - V_BALANCE)
    return current / (1 + 2 * ut * forward / p["vc"])


def inverter_current(vin, vout, p):
    """Current delivered to the output node by matched p and n devices."""
    return (channel_current(VDD - vin, VDD - vout, p)
            - channel_current(vin, vout, p))


def conductances(p, h=1e-4):
    """gm and go at balance by central differences."""
    b = V_BALANCE
    gm = -(inverter_current(b + h, b, p)
           - inverter_current(b - h, b, p)) / (2 * h)
    go = -(inverter_current(b, b + h, p)
           - inverter_current(b, b - h, p)) / (2 * h)
    return gm, go


def latch_time(v1, v2, target, p, cm=0.0, offset=0.0):
    """Time for |V1-V2| to reach target, and the sign of the decision.
    offset is added to the input of the inverter that drives node 1."""
    cap = np.array([[C_NODE + cm, -cm], [-cm, C_NODE + cm]])
    inverse_cap = np.linalg.inv(cap)

    def rhs(t, v):
        return inverse_cap @ np.array([
            inverter_current(v[1] + offset, v[0], p),
            inverter_current(v[0], v[1], p)])

    def reached(t, v):
        return abs(v[0] - v[1]) - target
    reached.terminal = True
    reached.direction = 1
    sol = solve_ivp(rhs, (0, 5000), [v1, v2], events=reached,
                    rtol=1e-8, atol=1e-11)
    assert sol.status == 1, "latch did not reach the target"
    v = sol.y_events[0][0]
    return sol.t_events[0][0], np.sign(v[0] - v[1])


def balanced_time(d0, target, p, **kw):
    return latch_time(V_BALANCE + d0 / 2, V_BALANCE - d0 / 2,
                      target, p, **kw)


# ---- signal from the ferroelectric cell ----
two_pr = 40.0          # uC/cm2
area = 0.05            # um2
thickness = 10.0       # nm
eps_r = 30.0
c_bl = 100.0           # fF, includes the latch node
v_pre = 0.45           # V, bit-line precharge
plate_step = 2.5       # V
breakdown = 4.0        # MV/cm, rough
pr_charge = two_pr / 2 * 10 * area     # 1 uC/cm2 = 10 fC/um2
c_d = const.epsilon_0 * eps_r * area * 1e-12 / (thickness * 1e-9) * 1e15


def bitline_rise(switched_charge):
    """Bit-line rise from charge balance."""
    return brentq(lambda u: c_bl * u - switched_charge
                  - c_d * (plate_step - u), -1, 2, xtol=1e-14)


rise_1 = bitline_rise(2 * pr_charge)
rise_0 = bitline_rise(0.0)
v_one, v_zero = v_pre + rise_1, v_pre + rise_0
v_ref = (v_one + v_zero) / 2
d0 = pr_charge / (c_bl + c_d)
assert abs((v_one - v_ref) - d0) < 1e-9
assert abs((v_ref - v_zero) - d0) < 1e-9
field_start = plate_step / thickness * 10          # V/nm to MV/cm
field_end = (plate_step - rise_1) / thickness * 10

# ---- formula for the example ----
gm, go_ideal = conductances(IDEAL)
assert abs(go_ideal) < 1e-4 * gm
tau = C_NODE / gm
df = VDD - 2 * IDEAL["vt"]
t_formula = tau * np.log(df / d0)

# Both modes of the linear node equations, by matrix exponential
rate_matrix = np.array([[0.0, -gm], [-gm, 0.0]]) / C_NODE
start = np.array([v_one, v_ref]) - V_BALANCE
end = expm(rate_matrix * t_formula) @ start
assert abs((end[0] - end[1]) / df - 1) < 1e-8
assert abs(end.sum() / start.sum() - d0 / df) < 1e-8

# Constancy of gm up to the end of the linear range
secant = -inverter_current(V_BALANCE + df / 2, V_BALANCE - df / 2,
                           IDEAL) / (df / 2)
assert abs(secant / gm - 1) < 0.05

# Nonlinear latch, both stored states with their common-mode errors.
# 3 percent allows for the slight variation of gm with voltage.
t_one, sign_one = latch_time(v_one, v_ref, df, IDEAL)
t_zero, sign_zero = latch_time(v_zero, v_ref, df, IDEAL)
assert sign_one == 1 and sign_zero == -1
assert abs(t_one / t_formula - 1) < 0.03
assert abs(t_zero / t_formula - 1) < 0.03

# Logarithmic law: each decade of initial signal costs tau*ln(10)
small_signals = [1e-4, 1e-3, 1e-2]
t_small = [balanced_time(d, df, IDEAL)[0] for d in small_signals]
for longer, shorter in zip(t_small[:-1], t_small[1:]):
    assert abs((longer - shorter) / (tau * np.log(10)) - 1) < 0.005

# ---- neglected effects ----
lam = 0.2              # 1/V
cm = 1.6               # fF between the two nodes
mobility = 300.0       # cm2/Vs
v_sat = 1e7            # cm/s
length = 0.2           # um
v_crit = 2 * v_sat / mobility * length * 1e-4
offset = 0.010         # V, opposing the signal
t_hot = 358.0          # K
with_go = dict(IDEAL, lam=lam)
with_vsat = dict(IDEAL, vc=v_crit)
hot = dict(IDEAL, T=t_hot, vt=IDEAL["vt"] - 1e-3 * (t_hot - 300),
           beta=IDEAL["beta"] * (t_hot / 300) ** -1.5)
everything = dict(hot, lam=lam, vc=v_crit)
gm_go, go = conductances(with_go)

# Corrected time constant against the nonlinear latch at small signal
corrected = dict(IDEAL, lam=lam, vc=v_crit)
gm_c, go_c = conductances(corrected)
t_corr = (C_NODE + 2 * cm) / (gm_c - go_c) * np.log(100)
t_sim = balanced_time(1e-4, 1e-2, corrected, cm=cm)[0]
assert abs(t_sim / t_corr - 1) < 0.003

# Offset law at small signal, and wrong decision for a larger offset
t_off_sim, sign_ok = balanced_time(5e-3, 5e-2, IDEAL, offset=3e-3)
t_off = tau * np.log((50 - 3) / (5 - 3))
assert sign_ok == 1 and abs(t_off_sim / t_off - 1) < 0.01
assert balanced_time(5e-3, 5e-2, IDEAL, offset=7e-3)[1] == -1

# Gradual turn-on: gm rises linearly during the ramp
ramp = 50.0            # ps


def ramp_event(t, y):
    return y[0] - df


ramp_event.terminal = True
ramp_solution = solve_ivp(
    lambda t, y: [min(t / ramp, 1.0) * y[0] / tau], (0, 2000), [d0],
    events=ramp_event, rtol=1e-9, atol=1e-12, max_step=2.0)
t_ramp = ramp_solution.t_events[0][0]
assert t_ramp > ramp
assert abs(t_ramp - t_formula - ramp / 2) < 0.05

effects = [
    ("output conductance", latch_time(v_one, v_ref, df, with_go)),
    ("coupling capacitance", latch_time(v_one, v_ref, df, IDEAL, cm=cm)),
    ("velocity saturation", latch_time(v_one, v_ref, df, with_vsat)),
    ("offset", latch_time(v_one, v_ref, df, IDEAL, offset=offset)),
    ("358 K operation", latch_time(v_one, v_ref, df, hot)),
    ("these five together", latch_time(v_one, v_ref, df, everything,
                                       cm=cm, offset=offset)),
]
assert all(result[1] == 1 for _, result in effects)

remaining = 0.7        # fraction of polarization left after wear
t_worn = tau * np.log(df / (remaining * d0))
noise = np.sqrt(2 * const.k * 300 / (C_NODE * 1e-15))
rail = 0.9 * VDD
t_rail = latch_time(v_one, v_ref, rail, IDEAL)[0]
t_rail_linear = tau * np.log(rail / d0)
assert t_rail > t_rail_linear

# ---- printed numbers ----
print(f"2Pr = {two_pr:.0f} uC/cm2, cell area = {area} um2")
print(f"film thickness = {thickness:.0f} nm, eps_r = {eps_r:.0f}")
print(f"Pr*A = {pr_charge:.2f} fC, cell C_d = {c_d:.3f} fF")
print(f"bit-line C_BL = {c_bl:.0f} fF, precharge = {v_pre} V")
print(f"plate step = {plate_step} V")
print(f"film field, start and end = {field_start:.2f}, "
      f"{field_end:.2f} MV/cm")
print(f"rough breakdown field = {breakdown} MV/cm")
print(f"levels one, zero, reference = {v_one:.4f}, {v_zero:.4f}, "
      f"{v_ref:.4f} V")
print(f"initial difference D0 = {d0*1e3:.2f} mV")
print(f"VDD = {VDD} V, VT = {IDEAL['vt']} V, balance = {V_BALANCE} V")
print(f"beta = {IDEAL['beta']} mA/V2, slope factor n = {IDEAL['n']}")
print(f"node C = {C_NODE:.0f} fF, T = {IDEAL['T']:.0f} K")
print(f"gm = {gm:.4f} mS")
print(f"tau = C/gm = {tau:.2f} ps")
print(f"final difference Df = {df*1e3:.0f} mV")
print(f"ln(Df/D0) = {np.log(df/d0):.4f}")
print(f"decision time, formula = {t_formula:.2f} ps")
print(f"nonlinear latch, stored one = {t_one:.2f} ps")
print(f"nonlinear latch, stored zero = {t_zero:.2f} ps")
print(f"secant gm at Df over gm at balance = {secant/gm:.4f}")
print(f"tau*ln(10) = {tau*np.log(10):.2f} ps per decade")
for d, t in zip(small_signals, t_small):
    print(f"D0 = {d*1e3:.1f} mV: formula {tau*np.log(df/d):.1f} ps, "
          f"nonlinear {t:.1f} ps")
print(f"lambda = {lam} 1/V gives go = {go*1e3:.2f} uS, "
      f"go/gm = {go/gm_go:.4f}")
print(f"coupling Cm = {cm} fF, 2Cm/C = {2*cm/C_NODE:.3f}")
print(f"mobility = {mobility:.0f} cm2/Vs, v_sat = {v_sat:.0e} cm/s")
print(f"channel length = {length} um, critical voltage = {v_crit:.3f} V")
print(f"opposing offset = {offset*1e3:.0f} mV")
print(f"gm at {t_hot:.0f} K = {conductances(hot)[0]:.4f} mS")
print("Nonlinear decision time for a stored one, with:")
for name, result in effects:
    print(f"  {name}: {result[0]:.2f} ps ({100*(result[0]/t_one-1):+.1f} "
          "% on ideal)")
print(f"turn-on ramp of {ramp:.0f} ps: time = {t_ramp:.2f} ps")
print(f"polarization at {remaining*100:.0f} %: time = {t_worn:.2f} ps")
print(f"sampled thermal noise of difference = {noise*1e3:.3f} mV rms")
print(f"to {rail:.2f} V: nonlinear {t_rail:.1f} ps, "
      f"linear formula {t_rail_linear:.1f} ps")
print("finished without a failed check")
```

It prints:

```
2Pr = 40 uC/cm2, cell area = 0.05 um2
film thickness = 10 nm, eps_r = 30
Pr*A = 10.00 fC, cell C_d = 1.328 fF
bit-line C_BL = 100 fF, precharge = 0.45 V
plate step = 2.5 V
film field, start and end = 2.50, 2.27 MV/cm
rough breakdown field = 4.0 MV/cm
levels one, zero, reference = 0.6801, 0.4828, 0.5815 V
initial difference D0 = 98.69 mV
VDD = 1.2 V, VT = 0.4 V, balance = 0.6 V
beta = 1.0 mA/V2, slope factor n = 1.3
node C = 20 fF, T = 300 K
gm = 0.2977 mS
tau = C/gm = 67.19 ps
final difference Df = 400 mV
ln(Df/D0) = 1.3995
decision time, formula = 94.04 ps
nonlinear latch, stored one = 93.61 ps
nonlinear latch, stored zero = 93.47 ps
secant gm at Df over gm at balance = 1.0199
tau*ln(10) = 154.72 ps per decade
D0 = 0.1 mV: formula 557.3 ps, nonlinear 556.9 ps
D0 = 1.0 mV: formula 402.6 ps, nonlinear 402.2 ps
D0 = 10.0 mV: formula 247.9 ps, nonlinear 247.5 ps
lambda = 0.2 1/V gives go = 6.36 uS, go/gm = 0.0214
coupling Cm = 1.6 fF, 2Cm/C = 0.160
mobility = 300 cm2/Vs, v_sat = 1e+07 cm/s
channel length = 0.2 um, critical voltage = 1.333 V
opposing offset = 10 mV
gm at 358 K = 0.2963 mS
Nonlinear decision time for a stored one, with:
  output conductance: 96.32 ps (+2.9 % on ideal)
  coupling capacitance: 108.60 ps (+16.0 % on ideal)
  velocity saturation: 112.30 ps (+20.0 % on ideal)
  offset: 99.11 ps (+5.9 % on ideal)
  358 K operation: 94.42 ps (+0.9 % on ideal)
  these five together: 149.72 ps (+59.9 % on ideal)
turn-on ramp of 50 ps: time = 119.04 ps
polarization at 70 %: time = 118.00 ps
sampled thermal noise of difference = 0.644 mV rms
to 1.08 V: nonlinear 181.3 ps, linear formula 160.8 ps
finished without a failed check
```
